Appendix: Local slope of the carrier density and the error at a Brouwer corner

A.1 Premises and result

A crystal at fixed temperature exchanges oxygen with a gas. P is the oxygen partial pressure divided by a fixed reference pressure, and n is the electron density. Each species i that is free to equilibrate has the density c_i and the effective charge number z_i, with z = −1 for electrons. Densities inside logarithms are divided by a fixed unit density. The law of mass action for dilute species reads

c_i = K_i P^(v_i) n^(−z_i),   (A1)

where K_i depends on temperature alone. Electrons fit this form with v = 0 and K = 1. Immobile charges of fixed valence add a constant Q, in elementary charges per volume, and neutrality requires

Σ z_i c_i + Q = 0.   (A2)

The local slope of the carrier density is then

d ln n / d ln P = Σ z_i v_i c_i / Σ z_i² c_i,   (A3)

with both sums over the free species, electrons included. Fixed charges enter through the densities that solve (A2), but have no terms of their own in (A3).

The application is a model of Fe-doped SrTiO₃. Every Fe ion is assumed to sit on a Ti site with effective charge −1, so that Q = −A, where A is the Fe density. Oxygen vacancies of charge +2 and density δ form with the mass-action constant κ by

O_O^× ⇌ ½ O₂ + V_O•• + 2 e′,   δ n² = κ P^(−1/2).   (A4)

Holes are left out of the neutrality condition, which becomes n + A = 2δ. With x = n/A, the results are

d ln n / d ln P = −1/[4 + 2n/(n + A)] = −1/[4 + 2x/(1 + x)],   (A5)

x²(1 + x) = 1 at the Brouwer corner, hence x = 0.755.   (A6)

The Brouwer approximation keeps two terms of the neutrality condition at a time. It uses n = 2δ at low P, where n ∝ P^(−1/6), and A = 2δ at high P, where n ∝ P^(−1/4). The corner is the point where these two lines meet. It has x = 1 in the approximation.

A.2 First derivation: differentiating neutrality

The mass-action law is built in, and neutrality is differentiated. From (A1),

d c_i = c_i (v_i d ln P − z_i d ln n).

Since Q is constant, (A2) gives Σ z_i d c_i = 0, or

Σ z_i v_i c_i d ln P − Σ z_i² c_i d ln n = 0.

The second sum contains the electron term n and no negative term, so it is positive. Division by it gives (A3).

For the oxide, the vacancies have z = 2 and v = −1/2. The numerator is therefore 2·(−1/2)·δ = −δ, and the denominator is n + 4δ. With δ = (n + A)/2,

d ln n / d ln P = −δ/(n + 4δ) = −(n + A)/[2n + 4(n + A)],

which is (A5). The slope tends to −1/6 for n ≫ A and to −1/4 for n ≪ A.

To find the corner, insert δ = (n + A)/2 into (A4):

n²(n + A) = 2κ P^(−1/2).   (A7)

The two Brouwer lines are n³ = 2κ P^(−1/2) and n²A = 2κ P^(−1/2). They meet where n = A, at the pressure P_c given by

2κ P_c^(−1/2) = A³,   P_c = (2κ/A³)².

Division of (A7) by A³ yields

x²(1 + x) = (P/P_c)^(−1/2),   (A8)

and P = P_c gives (A6). The left side of (A8) rises monotonically from zero, so there is one positive root. With ρ = 1/x the corner equation becomes ρ³ = ρ + 1, and Cardano's formula gives

1/x = ∛[1/2 + √(1/4 − 1/27)] + ∛[1/2 − √(1/4 − 1/27)] = 1.32.

A.3 Second derivation: counting and fluctuations

This route starts from the statistical weights of particle numbers and uses neither (A1) nor the derivative of (A2). Let a neutral crystal of volume Ω contain N_i particles of each free species. For independent particles obeying Boltzmann statistics, the weight of a set of numbers is

W = Π (a_i P^(v_i))^(N_i) / N_i!,   with Σ z_i N_i + QΩ = 0.   (A9)

The a_i depend on temperature and volume. The power of P comes from the gas: the chemical potential of an oxygen atom in ideal O₂ is a constant plus ½ k_B T ln P. Hence v_i is half the number of oxygen atoms taken from the gas to form one particle of species i. It is −1/2 for a vacancy, which releases one atom, and 0 for an electron.

Let N_e be the number of electrons and ⟨N_e⟩ = Σ N_e W / Σ W its average, summed over all neutral sets. Since ∂W/∂ln P = (Σ v_i N_i) W, differentiating the average gives

d⟨N_e⟩/d ln P = Σ v_i Cov(N_e, N_i).   (A10)

The response to pressure is thus a covariance in the neutral ensemble, which is now evaluated for large Ω.

Let N̄_i be the numbers that maximise W. With Stirling's formula and a multiplier λ for neutrality, the maximum obeys

ln(a_i P^(v_i)) − ln N̄_i − λ z_i = 0.

For deviations ΔN_i that keep the crystal neutral, the linear terms of ln W add up to λ Σ z_i ΔN_i = 0. What remains is

ln W = constant − Σ (ΔN_i)²/(2N̄_i) + higher terms.

Typical deviations grow as √Ω. The cubic terms, of order (ΔN)³/N̄², therefore fall as Ω^(−1/2), and the distribution becomes Gaussian.

The ΔN_i are then distributed like independent Gaussian variables g_i of variance N̄_i, subject to the condition Z = Σ z_j g_j = 0. Without the condition, Z has the variance S = Σ z_j² N̄_j, and Cov(g_i, Z) = z_i N̄_i. The combination

h_i = g_i − (z_i N̄_i/S) Z

is uncorrelated with Z. For Gaussian variables this means that it is independent of Z, so imposing Z = 0 leaves the distribution of the h_i unchanged. Their covariance with the electron term, where z_e = −1, is

Cov(h_e, h_i) = N̄_e δ_ei + z_i N̄_e N̄_i/S,

where δ_ei is the Kronecker symbol. Insertion into (A10), with v_e = 0, gives

d⟨N_e⟩/d ln P = N̄_e Σ z_i v_i N̄_i / Σ z_i² N̄_i.

For large Ω the average and the most probable number agree to leading order. Division by N̄_e and the replacement N̄_i = Ω c_i give (A3).

In the oxide a single number is free, because N_e = 2N_V − N_A, where N_V counts vacancies and N_A counts Fe ions. The curvature of ln W along this line gives

1/Var(N_V) = 1/N̄_V + 4/N̄_e.

Equation (A10) becomes d⟨N_e⟩/d ln P = 2·(−1/2)·Var(N_V) = −Var(N_V), so that

d ln n / d ln P = −1/(4 + N̄_e/N̄_V).

Neutrality gives N̄_e/N̄_V = 2n/(n + A), and (A5) follows again.

A finite example shows the limit at work. Take N_A = 2000, N̄_e = 6000 and N̄_V = 4000, with a_V a_e² P^(−1/2) set equal to N̄_V N̄_e². Summing the weights directly over vacancy numbers within 300 of N̄_V gives −Var(N_V)/⟨N_e⟩ = −0.182. Equation (A5) gives −0.182.

The corner now follows by integrating the slope. Equation (A5) reads

d ln P = −[4 + 2x/(1 + x)] d ln x,

and its integral is

ln P = ln P_c − 4 ln x − 2 ln(1 + x),   (A11)

where ln P_c is the constant of integration. For x → 0 the curve approaches P = P_c x^(−4), and for x → ∞ it approaches P = P_c x^(−6). These are the two Brouwer lines. Both pass through x = 1 at P = P_c, which identifies P_c as the corner pressure. Setting P = P_c in (A11) gives x²(1 + x) = 1, in agreement with (A6).

A.4 Size of the error

Let n_B be the Brouwer value at the same pressure. From (A8),

n_B/n = √(1 + x) for P ≥ P_c,
n_B/n = (1 + 1/x)^(1/3) for P ≤ P_c.

As P rises, x falls. The second ratio therefore grows up to the corner, and the first decreases beyond it. The approximation overestimates n at every finite pressure, and most strongly at the corner, where n_B/n = 1/x = 1.32, an excess of 32.5 %. The slope there is −0.206, between the two Brouwer values.

P/P_c | n/A | n_B/A | n_B/n | −d ln n/d ln P
0.0001 | 4.33 | 4.64 | 1.07 | 0.178
0.01 | 1.87 | 2.15 | 1.15 | 0.189
1 | 0.755 | 1 | 1.32 | 0.206
100 | 0.280 | 0.316 | 1.13 | 0.225
10000 | 0.0955 | 0.100 | 1.05 | 0.240

The slope −1/5 belongs to n = A. By (A8) this point lies at P = P_c/4, below the corner pressure.

For a scale in absolute densities, let an assumed 0.01 % of the Ti sites carry Fe. The cubic cell holds one Ti site, and its volume is taken from the room-temperature lattice constant of 3.905 Å (listed by Yubo Zhang, 2017). The model then has A = 1.68 × 10¹⁸ cm⁻³. At the corner n = 1.27 × 10¹⁸ cm⁻³, and δ = (1 + x)A/2 = 1.47 × 10¹⁸ cm⁻³. Both Brouwer lines give δ = A/2 = 8.40 × 10¹⁷ cm⁻³ there, so the vacancy density is underestimated by the factor 1 + x = 1.75.

A.5 What each route assumes

The first route assumes the mass-action form (A1), with K_i independent of P and n, together with local neutrality and a constant Q. It needs no microscopic model of the K_i and no statement about particle numbers.

The second route assumes independent particles with the weights (A9), hence dilute defects and non-degenerate electrons, as well as ideal O₂ gas and a large volume. It does not presuppose mass action. The condition for the maximum of W gives N̄_i = a_i P^(v_i) e^(−λz_i), and the electron equation gives e^λ = N̄_e/a_e. Eliminating λ reproduces (A1).

Both routes to (A5) and (A6) assume doubly charged vacancies, no holes in the neutrality condition and Fe of fixed charge. Two of these premises can be relaxed. If holes of density p are kept, with z = +1 and v = 0, (A3) gives

d ln n / d ln P = −δ/(n + p + 4δ),   2δ + p = n + A.

If instead the Fe ions can change their charge state, the density of negative Fe becomes a function A(n). Differentiating 2δ = n + A(n) together with (A4) gives

d ln n / d ln P = −δ/(n + A′ + 4δ),   A′ = dA/d ln n.

When A rises with n, A′ is positive, and the slope is flatter than (A5) gives at the same n and δ.